# Wrinkle wavelength of a stiff film on a thin incompressible layer: verification in Python

```python
"""Wrinkling of a stiff film on a thin, soft, nearly incompressible bonded layer.
Result under test, for long waves:
    wavelength = 2 pi sqrt(h H) (Ebar / (288 mu))**(1/6)
h, H   film and layer thickness;  Ebar = E_f/(1-nu_f^2), film plane-strain modulus
mu, M  layer shear modulus and longitudinal modulus (M infinite: incompressible)
x = k H, with k the wavenumber;  t = h/H;  e = Ebar/mu;  m = mu/M
Reference side: full plane-strain elasticity of the layer (matrix exponential)
coupled to a film that bends and stretches as a thin plate (needs k h << 1),
minimized numerically over k.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize, minimize_scalar

pi = np.pi


def transfer(x, m):
    """Carry (U, W, shear traction, normal traction) across a slab.
    Units: slab thickness and its shear modulus. u ~ sin(kx), w ~ cos(kx)."""
    r = 1 - 2 * m
    return expm(np.array([[0, x, 1, 0],
                          [-r * x, 0, 0, m],
                          [2 * (1 + r) * x**2, 0, 0, r * x],
                          [0, 0, -x, 0]], dtype=float))


def layer_stiffness(x, m):
    """Top tractions per top displacement (U, W), base clamped; units mu/H."""
    P = transfer(x, m)
    return P[2:, 2:] @ np.linalg.inv(P[:2, 2:])


def coupled_matrix(x, t, e, m):
    """Quadratic form in film midplane displacements (U_mid, W)."""
    G = np.array([[1, -t * x / 2], [0, 1]])
    film = np.diag([e * t * x**2, e * t**3 * x**4 / 12])
    return G.T @ layer_stiffness(x, m) @ G + film


def full_force(x, t, e, m):
    """Compressive force per width that makes wavenumber x neutral; units mu*H."""
    A = coupled_matrix(x, t, e, m)
    return (A[1, 1] - A[0, 1] * A[1, 0] / A[0, 0]) / x**2


def full_minimum(t, e, m=0.0):
    s = minimize_scalar(lambda q: np.log(full_force(np.exp(q), t, e, m)),
                        bounds=(np.log(3e-3), np.log(8.0)), method="bounded",
                        options={"xatol": 1e-10, "maxiter": 300})
    x = np.exp(s.x)
    return x, full_force(x, t, e, m)


def full_wavelength(h, H, e, m=0.0):
    return 2 * pi * H / full_minimum(h / H, e, m)[0]


def law_wavelength(h, H, e):
    return 2 * pi * np.sqrt(h * H) * (e / 288)**(1 / 6)


# ---- layer response ----
for x in (0.3, 1.0, 3.0):
    K = layer_stiffness(x, 0.0)
    closed = 2*x*(np.sinh(2*x) + 2*x) / (np.cosh(2*x) - 1 - 2*x**2)
    assert abs(K[1, 1] / closed - 1) < 1e-7
    assert abs(K[0, 1] - K[1, 0]) < 1e-7 * abs(K[1, 1])
xs = 0.05
K = layer_stiffness(xs, 0.0)
held_coefficient = K[1, 1] * xs**2
free_coefficient = (K[1, 1] - K[0, 1]**2 / K[0, 0]) * xs**2
assert abs(held_coefficient / 12 - 1) < 0.005
assert abs(free_coefficient / 3 - 1) < 0.005
base_traction = np.linalg.solve(transfer(xs, 0.0)[:2, 2:], [0, 1])
assert abs(abs(base_traction[0]) * xs / 6 - 1) < 0.01
# volume squeezing and sideways shear act as springs in series
for m_test in (1e-4, 1e-3):
    series = 1 / (m_test + xs**2 / 12)
    assert abs(layer_stiffness(xs, m_test)[1, 1] / series - 1) < 0.01

# ---- prefactor and exponents of the wavelength law ----
e0 = 1e9
base = full_wavelength(1.0, 1.0, e0)
prefactor = base / e0**(1 / 6)
assert abs(base / law_wavelength(1.0, 1.0, e0) - 1) < 1e-3
exp_h = np.log2(full_wavelength(2.0, 1.0, e0) / base)
exp_H = np.log2(full_wavelength(1.0, 2.0, e0) / base)
exp_e = np.log2(full_wavelength(1.0, 1.0, 2 * e0) / base)
assert abs(exp_h - 1/2) < 2e-3 and abs(exp_H - 1/2) < 2e-3
assert abs(exp_e - 1/6) < 2e-3

# ---- leading corrections ----
e1 = 1e8
for t in (1.0, 0.2):
    x2 = (288 / e1)**(1 / 3) / t
    shift = full_wavelength(t, 1.0, e1) / law_wavelength(t, 1.0, e1) - 1
    assert abs(shift / (-x2 / 60 + t * x2 / 24) - 1) < 0.10
x2 = (288 / e1)**(1 / 3)
m1 = 0.02 * x2 / 12
shift = full_wavelength(1, 1, e1, m1) / full_wavelength(1, 1, e1) - 1
assert abs(shift / (3 * m1 / x2) - 1) < 0.08

# ---- neighbouring laws ----
winkler = 2 * pi * (e0 / 12 * 0.25)**0.25
assert abs(full_wavelength(1.0, 1.0, e0, 0.25) / winkler - 1) < 0.01
e2 = 2.5e5
thick = 2 * pi * (e2 / 12)**(1 / 3)
assert abs(full_wavelength(1.0, 170.0, e2) / thick - 1) < 0.01

# ---- worked example: rough typical values, SI inside ----
h, H = 50e-9, 200e-9
E_f, nu_f = 130e9, 0.21
mu, bulk = 0.5e6, 1.0e9
surface_stress = 1.0
Ebar = E_f / (1 - nu_f**2)
M = bulk + 4 * mu / 3
e, t, m = Ebar / mu, h / H, mu / M
B = Ebar * h**3 / 12
bare = np.sqrt(h * H) * (E_f / mu)**(1 / 6)
lam = law_wavelength(h, H, e)
k = 2 * pi / lam
x = k * H
N_c = 1.5 * B * k**2
sigma_c = N_c / h
strain_plane = sigma_c / Ebar
strain_biaxial = sigma_c * (1 - nu_f) / E_f
x_full, N_full = full_minimum(t, e, m)
lam_full = 2 * pi * H / x_full
sigma_full = N_full * mu * H / h
# independent minimum of the long-wave force on a fine grid
grid = np.linspace(0.5 * k, 2 * k, 300001)
force = B * grid**2 + 12 * mu / (H**3 * grid**4)
assert abs(grid[force.argmin()] / k - 1) < 1e-4
assert abs(force.min() / N_c - 1) < 1e-7
assert abs(strain_plane / ((k * h)**2 / 8) - 1) < 1e-10
assert abs(lam_full / lam - 1) < 0.01
assert abs(sigma_full / sigma_c - 1) < 0.10
depth_shift = -x**2 / 60
offset_shift = t * x**2 / 24
volume_shift = 3 * m / x**2
total_shift = depth_shift + offset_shift + volume_shift
assert abs(lam_full / lam - 1 - total_shift) < 2e-3

# sideways motion of the interface compared with that inside the layer
A = coupled_matrix(x_full, t, e, m)
U_mid = -A[0, 1] / A[0, 0]
U_interface = U_mid - t * x_full / 2
slip_ratio = abs(U_interface) / (1.5 / x_full)
stretch_ratio = e * t * x**2
assert slip_ratio < 0.1 and stretch_ratio > 1e3

# film bending from full elasticity: load on lower face, upper face free
m_f = (1 - 2 * nu_f) / (2 * (1 - nu_f))
P = transfer(k * h, m_f)
lhs = np.column_stack([P[2:, 0], P[2:, 3]])
U_face, S_face = np.linalg.solve(lhs, -P[2:, 1])
G_f = E_f / (2 * (1 + nu_f))
bending_ratio = -S_face / (Ebar / G_f * (k * h)**4 / 12)
assert abs(bending_ratio - 1) < 0.02

# ---- above threshold: minimize energy over amplitude and wavenumber ----
phase = 2 * pi * (np.arange(64) + 0.5) / 64


def energy(v, overload):
    amp, q = v[0] * h, v[1] / H
    w = amp * np.cos(phase)
    relief = np.mean((amp * q * np.sin(phase))**2) / 2
    stretch = Ebar * h * (strain_plane * (1 + overload) - relief)**2 / 2
    bend = B * np.mean((q**2 * w)**2) / 2
    layer = 12 * mu / (q**2 * H**3) * np.mean(w**2) / 2
    return (stretch + bend + layer) / (Ebar * h * strain_plane**2)


for overload in (0.3, 0.5):
    best = minimize(energy, [0.3, 0.9 * x], args=(overload,),
                    method="Nelder-Mead",
                    options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000})
    assert abs(best.x[1] / x - 1) < 1e-3
    assert abs(abs(best.x[0]) / np.sqrt(overload / 2) - 1) < 1e-3
excess = 0.01
amplitude = 2 / k * np.sqrt(excess * strain_plane)
wall_shear = 6 * amplitude / (k * H**2)

# ---- crystal anisotropy: rough cubic stiffnesses of germanium ----
c11, c12, c44 = 129e9, 48e9, 67e9
I = np.eye(3)
C = (c12 * np.einsum("ij,kl->ijkl", I, I)
     + c44 * (np.einsum("ik,jl->ijkl", I, I) + np.einsum("il,jk->ijkl", I, I)))
for i in range(3):
    C[i, i, i, i] += c11 - c12 - 2 * c44


def plane_strain_modulus(angle):
    c, s = np.cos(angle), np.sin(angle)
    R = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    D = np.einsum("ai,bj,ck,dl,ijkl->abcd", R, R, R, R, C)
    return D[0, 0, 0, 0] - D[0, 0, 2, 2]**2 / D[2, 2, 2, 2]


E100, E110 = plane_strain_modulus(0), plane_strain_modulus(pi / 4)
anisotropy = (E110 / E100)**(1 / 6) - 1
warm_shift = (300 / 400)**(1 / 6) - 1
lam_thick = 2 * pi * h * (e / 12)**(1 / 3)
lam_compressible = full_wavelength(h, H, e, 0.25)

print("GENERAL RESULTS FROM FULL ELASTICITY")
print(f"layer coefficient, upper face held: {held_coefficient:.3f}")
print(f"layer coefficient, upper face frictionless: {free_coefficient:.3f}")
print(f"wavelength prefactor, full model: {prefactor:.4f}")
print(f"wavelength prefactor, formula: {2*pi/288**(1/6):.4f}")
print(f"exponents of h, H, Ebar/mu: {exp_h:.4f}, {exp_H:.4f}, {exp_e:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"film thickness h: {h*1e9:.0f} nm; layer thickness H: {H*1e9:.0f} nm")
print(f"film modulus E_f: {E_f/1e9:.0f} GPa; Poisson ratio: {nu_f:.2f}")
print(f"layer shear modulus: {mu/1e6:.2f} MPa; bulk modulus: {bulk/1e9:.1f} GPa")
print("EXAMPLE RESULTS")
print(f"film plane-strain modulus Ebar: {Ebar/1e9:.1f} GPa")
print(f"modulus ratio Ebar/mu: {e:.4g}")
print(f"bare estimate sqrt(hH)(E_f/mu)^(1/6): {bare*1e9:.0f} nm")
print(f"wavelength, long-wave formula: {lam*1e9:.0f} nm = {lam*1e6:.2f} um")
print(f"wavelength, full model: {lam_full*1e9:.0f} nm")
print(f"wavelength/H: {lam/H:.2f}; x = kH: {x:.4f}; x^2: {x**2:.4f}")
print(f"lower bound of window 12 mu/M: {12*m:.5f}")
print(f"bending stiffness B: {B:.3e} J")
print(f"threshold force per width: {N_c:.2f} N/m")
print(f"threshold stress, formula: {sigma_c/1e6:.0f} MPa")
print(f"threshold stress, full model: {sigma_full/1e6:.0f} MPa")
print(f"threshold strain, plane strain: {100*strain_plane:.3f} %")
print(f"threshold strain, equibiaxial: {100*strain_biaxial:.3f} %")
print(f"film stretch / layer shear stiffness: {stretch_ratio:.3g}")
print(f"interface / peak inner sideways motion: {100*slip_ratio:.1f} %")
print("WAVELENGTH AGAINST LAYER THICKNESS (same materials; film as thin plate)")
for Hn in (20, 50, 200, 500, 1000, 3000):
    Hi = Hn * 1e-9
    f, g = law_wavelength(h, Hi, e), full_wavelength(h, Hi, e, m)
    print(f"H = {Hn} nm: formula {f*1e9:.0f} nm, full {g*1e9:.0f} nm")
print(f"thick-layer formula: {lam_thick*1e9:.0f} nm")
print(f"H = 200 nm, compressible layer M = 4 mu: {lam_compressible*1e9:.0f} nm")
print("SIZE OF NEGLECTED EFFECTS")
print(f"wavelength shift, finite depth: {100*depth_shift:+.2f} %")
print(f"wavelength shift, interface offset: {100*offset_shift:+.2f} %")
print(f"wavelength shift, compressibility: {100*volume_shift:+.2f} %")
print(f"sum of shifts: {100*total_shift:+.2f} %")
print(f"shift in full model: {100*(lam_full/lam-1):+.2f} %")
print(f"film bending stiffness, elasticity / plate: {bending_ratio:.4f}")
print(f"rough Ge c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Ebar along [100], [110]: {E100/1e9:.1f}, {E110/1e9:.1f} GPa")
print(f"wavelength [110] against [100]: {100*anisotropy:+.1f} %")
print(f"shift if mu ~ T at fixed H, 300 K to 400 K: {100*warm_shift:+.1f} %")
print(f"rough surface stress: {surface_stress:.1f} N/m")
print(f"surface stress / threshold force: {100*surface_stress/N_c:.1f} %")
print(f"amplitude at {100*excess:.0f} % overstress: {amplitude*1e9:.2f} nm")
print(f"layer wall shear strain there: {wall_shear:.3f}")
print("all good")
```

Running it gives:

```
GENERAL RESULTS FROM FULL ELASTICITY
layer coefficient, upper face held: 12.006
layer coefficient, upper face frictionless: 3.013
wavelength prefactor, full model: 2.4454
wavelength prefactor, formula: 2.4450
exponents of h, H, Ebar/mu: 0.5001, 0.4998, 0.1666
EXAMPLE INPUTS (rough typical values)
film thickness h: 50 nm; layer thickness H: 200 nm
film modulus E_f: 130 GPa; Poisson ratio: 0.21
layer shear modulus: 0.50 MPa; bulk modulus: 1.0 GPa
EXAMPLE RESULTS
film plane-strain modulus Ebar: 136.0 GPa
modulus ratio Ebar/mu: 2.72e+05
bare estimate sqrt(hH)(E_f/mu)^(1/6): 799 nm
wavelength, long-wave formula: 1968 nm = 1.97 um
wavelength, full model: 1970 nm
wavelength/H: 9.84; x = kH: 0.6385; x^2: 0.4077
lower bound of window 12 mu/M: 0.00600
bending stiffness B: 1.417e-12 J
threshold force per width: 21.66 N/m
threshold stress, formula: 433 MPa
threshold stress, full model: 437 MPa
threshold strain, plane strain: 0.319 %
threshold strain, equibiaxial: 0.263 %
film stretch / layer shear stiffness: 2.77e+04
interface / peak inner sideways motion: 3.4 %
WAVELENGTH AGAINST LAYER THICKNESS (same materials; film as thin plate)
H = 20 nm: formula 622 nm, full 648 nm
H = 50 nm: formula 984 nm, full 1001 nm
H = 200 nm: formula 1968 nm, full 1970 nm
H = 500 nm: formula 3112 nm, full 3078 nm
H = 1000 nm: formula 4401 nm, full 4278 nm
H = 3000 nm: formula 7622 nm, full 6929 nm
thick-layer formula: 8891 nm
H = 200 nm, compressible layer M = 4 mu: 3856 nm
SIZE OF NEGLECTED EFFECTS
wavelength shift, finite depth: -0.68 %
wavelength shift, interface offset: +0.42 %
wavelength shift, compressibility: +0.37 %
sum of shifts: +0.11 %
shift in full model: +0.12 %
film bending stiffness, elasticity / plate: 0.9949
rough Ge c11, c12, c44: 129, 48, 67 GPa
Ebar along [100], [110]: 111.1, 137.6 GPa
wavelength [110] against [100]: +3.6 %
shift if mu ~ T at fixed H, 300 K to 400 K: -4.7 %
rough surface stress: 1.0 N/m
surface stress / threshold force: 4.6 %
amplitude at 1 % overstress: 3.54 nm
layer wall shear strain there: 0.166
all good
```
